The Blasius boundary layer on a flat plate in vapour deposition, part 2

In a horizontal reactor for chemical vapour deposition, gas flows over a flat susceptor and forms a slow layer at its surface. The model is a uniform stream of speed U meeting a thin flat plate at y = 0, x > 0. The coordinates x and y run along the plate from its leading edge and away from it, with velocities u and v. The pressure is p, the density ρ, the viscosity μ, and ν = μ/ρ. Subscripts x and y on a field denote partial derivatives, and primes on f denote derivatives with respect to η. Formulas hold in any consistent units.

Assumption A1 is that the flow is steady, laminar and two-dimensional, with constant ρ and μ, so the gas is treated as isothermal. The gas neither slips along the plate nor passes through it, and the outer pressure is uniform to leading order. For Re_x = Ux/ν much larger than one, the terms p_x and ν u_xx drop out at leading order, which leaves

u u_x + v u_y = ν u_yy, (1)

u_x + v_y = 0. (2)

With η = y √(U/(νx)), the velocity is u = U f′(η), where f satisfies the Blasius equation

f‴ + ½ f f″ = 0, with f(0) = 0, f′(0) = 0, f′(∞) = 1.

Its solution is unique, with α = f″(0) = 0.33206. Also,

v = ½ (U/√Re_x)(η f′ − f), (4)

f″(η) = α exp(−½ ∫₀^η f(s) ds). (5)

Thus f″ is positive and tends to zero far from the plate, where 1 − f′ vanishes faster than any power of 1/η.

Part (c) of the theorem, still to be proved, gives the shear stress τ_w on the plate and states that the height at which u reaches any fixed fraction of U, between zero and one, grows as √x. The shear stress is the viscosity times the velocity gradient at the plate:

τ_w = μU f″(0) √(U/(νx)).

Putting μ = ρν and collecting the factors of ν gives

τ_w = α ρU² √(ν/(Ux)) = α ρU²/√Re_x. (8)

The shear falls as 1/√x because a fixed velocity difference U is spread over a layer of growing width. Formula (8) diverges at the leading edge, but Re_x is not large there and the formula does not apply.

Proof of part (c): thickness

Since f″ > 0, the ratio u/U = f′(η) rises steadily from zero to one. It takes each value q between zero and one at a single point η_q. The height at which u = qU is therefore

δ_q = η_q √(νx/U), (9)

which grows as √x for every choice of q. This completes the proof of the theorem. ∎

The layer has no sharp edge, so the numerical factor in its thickness depends on the choice of q. Finding the roots of f′(η) = q on the computed solution gives

q = 0.95: η_q = 3.918,

q = 0.99: η_q = 4.910,

q = 0.999: η_q = 6.011.

A quoted thickness needs its criterion stated with it. The choice q = 0.99 is used below and is written δ₉₉.

Remark on the shape of the profile

The computed profile passes through these values:

η = 1: u/U = 0.330,

η = 2: u/U = 0.630,

η = 3: u/U = 0.846,

η = 4: u/U = 0.956,

η = 5: u/U = 0.992.

The lower part is almost a straight line. To see why, begin with f ≈ αη²/2 near the plate. Then ∫₀^η f ds ≈ αη³/6, and expanding the exponential formula for f″ gives

f″ ≈ α(1 − αη³/12).

One integration yields

f′ ≈ αη − α²η⁴/48. (10)

There is no quadratic term. The physical reason is that both velocity components vanish at the plate, so there is no inertia there. With uniform pressure, equation (1) then requires u_yy = 0 at the wall. At η = 1, formula (10) gives 0.32976, while the full solution is 0.32978.

Corollary 1. Displacement of the outer stream

Slow gas near the plate carries less volume than the undisturbed stream would. The displacement thickness δ* is the height of undisturbed stream that would carry the missing volume:

δ* = ∫₀^∞ (1 − u/U) dy = β √(νx/U), with β = ∫₀^∞ (1 − f′) dη.

Numerical quadrature of the computed profile gives β = 1.7208. Because f(0) = 0, β is also the limit of η − f at large η.

The missing volume must go somewhere, and it moves outward. In the formula for v, write

η f′ − f = (η − f) − η(1 − f′).

Far from the plate the first bracket tends to β and the last term tends to zero. The normal velocity at the outer edge is therefore

v_∞ = (β/2) U/√Re_x = 0.860 U/√Re_x. (11)

It equals U dδ*/dx, since differentiating √x gives √x/(2x). The outer stream is thus disturbed by a relative amount of order 1/√Re_x. For large Re_x this is larger than the relative size 1/Re_x of the terms dropped inside the layer. How strongly it changes the wall shear depends on the whole outer flow, including the flow behind the plate, and is not worked out here.

Corollary 2. Total drag and momentum loss

The momentum thickness θ measures the momentum that the stream has lost:

θ = ∫₀^∞ (u/U)(1 − u/U) dy = √(νx/U) ∫₀^∞ f′(1 − f′) dη.

The integral follows from the Blasius equation. The product rule gives

d/dη [f(1 − f′)] = f′(1 − f′) − f f″.

The product f(1 − f′) vanishes at the plate because f(0) = 0. It vanishes far away because 1 − f′ decays faster than f grows. Integrating the identity and using f f″ = −2f‴ gives

∫₀^∞ f′(1 − f′) dη = ∫₀^∞ f f″ dη = −2[f″(∞) − f″(0)] = 2α.

Hence θ = 2α√(νx/U) = 0.664√(νx/U).

The drag per unit width on one side of a plate of length L is the integral of (8):

∫₀^L τ_w dx = αρU² √(ν/U) · 2√L = 2αρU² √(νL/U) = ρU² θ(L).

The force on the plate equals the momentum flux lost by the stream, as it must when the outer pressure is uniform. Dividing by L gives the mean shear,

mean shear = 2αρU²/√Re_L = 2τ_w(L), (12)

with Re_L = UL/ν. The leading-edge region, where (8) is unreliable, enters this mean with more weight than its length suggests. According to the formula, the stretch from 0 to x₀ contributes the fraction √(x₀/L) of the total drag, so the first hundredth of the plate contributes a tenth.

Remark on solving the flow without a similarity variable

Equations (1) and (2) of Part I can also be solved directly in x and y from a uniform inflow. In units with U = ν = 1, take 1000 equal implicit steps from x = 0 to x = 1 and 500 intervals from y = 0 to y = 10. At each step, obtain v from the continuity equation by iteration. At x = 1 this gives a wall shear of 0.3317, against 0.3321 from the similarity solution. The 99 percent thickness is 4.923, against 4.910. A straight-line fit of ln δ₉₉ against ln x, between x = 0.2 and x = 1, has the slope 0.495.

The profile thus comes close to the similarity form although the calculation was not given that form. The slope lies about 1 percent below ½. The calculation was made on one grid only, so it does not establish the cause of this difference.

Worked example

Take round parameters for a light carrier gas, close to those of hydrogen at room temperature and atmospheric pressure. In a hot reactor ν is much larger, for hydrogen about six times at 900 K and about twelve times at 1300 K. At the same speed Re_L then falls to the order of 100 and δ₉₉ grows to 4 or 5 cm, so the layer is no longer thin compared with the plate length or with a reactor channel. The values used here are:

U = 1.0 m/s, ν = 1.0 × 10⁻⁴ m²/s, ρ = 0.1 kg/m³, L = 10 cm.

The Reynolds number at the end of the plate is

Re_L = (1.0 × 0.10)/(1.0 × 10⁻⁴) = 1000.

The similarity length there is

√(νL/U) = √(1.0 × 10⁻⁵ m²) = 3.162 mm.

The thickness and shear follow from (9) and (8):

δ₉₉ = 4.910 × 3.162 mm = 15.5 mm,

τ_w = 0.3321 × 0.1 × 1.0²/√1000 Pa = 1.05 mPa.

At three positions the same formulas give

x = 2.5 cm: δ₉₉ = 7.8 mm, τ_w = 2.10 mPa,

x = 5.0 cm: δ₉₉ = 11.0 mm, τ_w = 1.49 mPa,

x = 10.0 cm: δ₉₉ = 15.5 mm, τ_w = 1.05 mPa.

Quadrupling the distance doubles the thickness and halves the shear. The mean shear over the plate is 2.10 mPa, twice the value at its end, in agreement with (12). These digits belong to the leading-order formula. The leading-edge region adds a drag of relative size about 1.75/√Re_L, which is between 5 and 6 percent here, and the end of a finite plate changes the drag further.

The displacement thickness at the end is 1.7208 × 3.162 mm = 5.44 mm. The outward velocity that the layer solution approaches far from the plate, from (11), is 0.8604 × 1.0/√1000 m/s = 27 mm/s, or 2.7 percent of U.

Remark on the neglected diffusion along the stream

The similarity solution gives the size of the term ν u_xx that was dropped. At fixed y, η_x = −η/(2x), so

u_x = −U η f″/(2x).

Differentiate once more. The factor 1/x contributes U η f″/(2x²). The factor η f″ contributes

−(U/(2x))(f″ + η f‴)(−η/(2x)) = (U/(4x²))(η f″ + η² f‴).

The sum is

u_xx = (U/x²)(¾ η f″ + ¼ η² f‴), (13)

while u_yy = (U/x²) Re_x f‴.

Evaluated across the computed layer, the largest magnitude of u_xx is 2.83/Re_x times the largest magnitude of u_yy. In the example this is 0.28 percent. The comparison concerns the two maxima and does not hold point by point. Close to the plate u_yy tends to zero as η², whereas u_xx tends to zero as η, so their ratio grows there although both are small. Nor is 0.28 percent the error of the wall shear, which can also be affected by the disturbance of the outer stream.

The condition Re_x ≫ 1 can be written x ≫ ν/U. In the example ν/U is 0.1 mm. The ratio 2.83/Re_x is then 28 percent at x = 1 mm and about 3 percent at x = 1 cm, so by this measure the excluded region covers the first few millimetres. A slower stream or a larger ν lengthens it.

Remark on a channel

A reactor has a ceiling, and a layer grows on it too. Let the channel height be H, with the same layer on both walls, and let gas enter at speed U. If the core between the layers moves at speed U_c, conservation of volume gives

U H = U_c(H − 2δ*), so U_c/U = H/(H − 2δ*). (14)

Using δ* of the unconfined plate makes this a first estimate. For H = 10 cm it yields, at the end of the plate,

U_c/U = 100/(100 − 2 × 5.44) = 1.12.

In this estimate the core has sped up by about 12 percent relative to the inlet, even though each layer fills less than a sixth of the height. The effect on the layer is stronger than this figure suggests, as the pressure shows.

The acceleration requires a falling pressure. In a core without friction, −p_x/ρ = U_c dU_c/dx. For small δ*/H, equation (14) gives U_c ≈ U(1 + 2δ*/H). Since dδ*/dx = δ*/(2x),

−p_x/ρ ≈ (U²/x)(δ*/H).

In the example this is about 5 percent of the scale U²/x. The net inertia in the layer, the sum u u_x + v u_y of two partly cancelling terms, is much smaller than that scale. For the Blasius profile its magnitude is (U²/x)·½ f f″, and ½ f f″ nowhere exceeds 0.114. At the end of the plate the neglected pressure term is therefore about half of the largest net inertia, and close to the wall, where the inertia vanishes, it is the larger of the two. The wall shear (8) is then not reliable for this channel. With the pressure gradient kept in the layer equations, the wall shear at the end of this channel is about 40 percent above (8), and the core speed is 1.10 U instead of 1.12 U, because the acceleration thins the layers. To first order the shear rises by the factor 1 + 8.2 δ*/H, so an error below 5 percent needs δ*/H below about 0.006, and δ*/H grows as √x. Further downstream the layers meet, and the picture of a plate in an unlimited stream no longer applies.

Remark on pressure and flow rate

Since ν = μ/ρ, the length in (9) can be written

√(νx/U) = √(μx/(ρU)).

The viscosity of a dilute gas hardly depends on pressure at fixed temperature. If the pressure is lowered at fixed speed U, ρ falls and the layer thickens as the inverse square root of the pressure. If the mass flux ρU is held fixed instead, the thickness does not change. A statement about the effect of reactor pressure must therefore say what is held constant.

Corollary 3. Deposition limited by transport

Let a dilute precursor of concentration C and diffusivity D be carried by this flow. It enters at the uniform concentration C₀ and is consumed at once on the plate, so that C = 0 there from the leading edge onward. Reactions in the gas and thermal diffusion are left out. In the thin layer, diffusion along x is dropped as before, provided that Ux/D is also large and the concentration layer is thin:

u C_x + v C_y = D C_yy.

Try C = C₀ h(η). With η_x = −η/(2x) and η_y = √(U/(νx)), the convective terms are

u C_x = −(UC₀/(2x)) η f′ h′,

v C_y = (UC₀/(2x))(η f′ − f) h′.

Their sum is −(UC₀/(2x)) f h′. The diffusion term is DC₀U h″/(νx). Writing Sc = ν/D for the Schmidt number and multiplying the equation by νx/(DUC₀) gives

h″ + ½ Sc f h′ = 0, h(0) = 0, h(∞) = 1. (15)

The flux of precursor into the plate is

J = D C_y at y = 0 = D C₀ h′(0) √(U/(νx)).

For every fixed Sc, the growth rate in this model falls as 1/√x. It is twice as high at a quarter of the plate length as at the end. This holds for a plate in an unlimited stream with an undepleted supply C₀. In the 10 cm channel of the example, with Sc = 1 and both walls consuming, the ratio is 1.9. Once the layers fill a channel, the fall of the growth rate is set by depletion of the gas and no longer follows 1/√x.

When D = ν, Sc = 1 and (15) is satisfied by h = f′, because the Blasius equation is then the same equation with h′ = f″. In that case h′(0) = α, and the concentration and velocity profiles coincide. For other values of Sc the velocity layer and the concentration layer have different widths, so δ₉₉ should not be used as the diffusion distance. Even for Sc = 1 the flux is not D C₀/δ₉₉. Since J = α D C₀√(U/(νx)), the equivalent diffusion distance is √(νx/U)/α. In the example this is 3.162 mm/0.3321 = 9.5 mm, while δ₉₉ is 15.5 mm.

Remark on heated and reacting surfaces

A hot susceptor changes ρ, μ and D across the layer, and buoyancy can then drive motion of its own. Neither effect is contained in assumption A1, so the coefficients above do not carry over unchanged to a strongly heated gas.

The removal of gas by deposition gives the plate a normal velocity v_w. It must be compared with U/√Re_x, the scale of v inside the layer, and the layer is sensitive to it: suction of one hundredth of that scale raises the wall shear, and the flux for Sc = 1, by about 2 percent, and suction of one tenth raises them by about 22 percent. Neglecting v_w therefore requires it to be far below U/√Re_x, by a factor of about one hundred if errors of 2 percent are acceptable. A dilute precursor favours this condition. A concentrated one may violate it, and the boundary condition f(0) = 0 must then be changed.
